# Layer viscosities from two shear runs on symmetric lamellae

## Problem

**Model system.** A block copolymer film with flat lamellae of two kinds fills the gap between two parallel plates. The lower plate rests and the upper one moves along $x$.

- Axes: $x$ flow, $y$ velocity gradient (film normal), $z$ vorticity.
- *Lying* film: layer normal along $y$.
- *Standing* film: layer normal along $z$, so the line pattern runs along the flow.
- Both films have the same two layer viscosities, $\eta_1\ge\eta_2$. The index 1 means "stiffer", not a particular block.
- The volume fraction of layer 1 is $f=1/2$, with standard uncertainty $u_f=$ 0.01.

**Premises.** Newtonian incompressible layers, perfect adhesion between layers and at the plates, steady flow without inertia or pressure gradient, fields independent of $x$, whole numbers of periods.

**Data.** The readings are made for this exercise. $\dot\gamma$ is plate speed over gap, $\tau$ the mean shear stress on the plate.

| $\dot\gamma$ (1/s) | $\tau$ standing (Pa) | $\tau$ lying (Pa) |
|---|---|---|
| 0.5 | 541 | 186 |
| 1.0 | 1108 | 356 |
| 1.5 | 1662 | 541 |
| 2.0 | 2209 | 735 |

- Stress readings have independent Gaussian errors with $\sigma=$ 10 Pa, rounding included.
- All shear rates share one unknown scale factor near 1, with relative standard uncertainty $u_k=$ 0.02.
- Layer normals may be tilted about the flow axis by up to $\delta=$ 0.05 rad.

**Find** $\eta_1$, $\eta_2$ and $r=\eta_1/\eta_2$, with their errors.

## 1. Forward model

The velocity is $u(y,z)$ along $x$. The force balance reads $\partial_y\sigma_{xy}+\partial_z\sigma_{xz}=0$.

**Lying.** Here $u=u(y)$, so $\sigma_{xy}=\tau$ is the same in every layer. Layer $i$ shears at the rate $\tau/\eta_i$. Velocity is continuous, so the layer contributions add up to the plate speed:

$$\dot\gamma=\tau\left(\frac{f}{\eta_1}+\frac{1-f}{\eta_2}\right),\qquad \eta_L=\left(\frac{f}{\eta_1}+\frac{1-f}{\eta_2}\right)^{-1}.$$

**Standing.** The field $u=\dot\gamma y$ meets the plate conditions and is continuous across the layers. It gives $\sigma_{xz}=0$ and $\sigma_{xy}=\eta_i\dot\gamma$, which satisfies the balance. The mean plate stress gives

$$\eta_S=f\eta_1+(1-f)\eta_2 .$$

**Difference.** Put both over the common denominator and collect terms:

$$\eta_S-\eta_L=\frac{f(1-f)(\eta_1-\eta_2)^2}{f\eta_2+(1-f)\eta_1}\ \ge 0 .$$

Hence data that obey the model have $\eta_L\le\eta_S$.

## 2. From readings to two viscosities

Minimise $\sum_i(\tau_i-\eta\dot\gamma_i)^2$ over $\eta$:

$$\eta=\frac{\sum\dot\gamma_i\tau_i}{\sum\dot\gamma_i^2},\qquad u=\frac{\sigma}{\sqrt{\sum\dot\gamma_i^2}} .$$

The second formula follows because $\eta$ is linear in the independent $\tau_i$.

- Standing: $\eta_S=$ 1105 Pa s.
- Lying: $\eta_L=$ 364.1 Pa s.
- Noise error of each: $u=$ 3.7 Pa s.
- Relative noise errors: $u_S=u/\eta_S=$ 0.0033 and $u_L=u/\eta_L=$ 0.010.

**Straight-line test.** Four readings and one fitted slope leave 3 degrees of freedom. The squared residuals over $\sigma^2$ should therefore sum to 3, with standard deviation $\sqrt6$. The sums are 1.62 (standing) and 1.54 (lying). Both lie within one standard deviation of 3, so the scatter gives no ground to reject Newtonian layers.

## 3. Inversion

At $f=1/2$ the forward model becomes

$$\eta_1+\eta_2=2\eta_S,\qquad \eta_1\eta_2=\eta_S\eta_L .$$

So $\eta_1$ and $\eta_2$ are the roots of $t^2-2\eta_S t+\eta_S\eta_L=0$:

$$\eta_{1,2}=\eta_S(1\pm s),\qquad s=\sqrt{1-\frac{\eta_L}{\eta_S}}=\frac{\eta_1-\eta_2}{\eta_1+\eta_2},\qquad r=\frac{1+s}{1-s}.$$

The data give

- $s=$ 0.8189,
- $\eta_1=$ 2010 Pa s,
- $\eta_2=$ 200.2 Pa s,
- $r=$ 10.04.

**What stays open.** Sum and product do not change when the two viscosities are swapped. At $f=1/2$ these two runs fix the pair, but not which block is the stiffer one.

**Layer rates.** In the lying film layer $i$ shears at $\eta_L\dot\gamma/\eta_i$. With the roots above this is $(1-s)\dot\gamma$ in the stiff layers and $(1+s)\dot\gamma$ in the soft ones. Their ratio is again $r$.

## 4. Stress noise

Let $\delta_S$ and $\delta_L$ be small relative errors of $\eta_S$ and $\eta_L$. From $s^2=1-\eta_L/\eta_S$,

$$2s\,ds=(1-s^2)(\delta_S-\delta_L).$$

Since $\ln r=2\,\mathrm{artanh}\,s$, we have $d\ln r=2\,ds/(1-s^2)$, and so

$$d\ln r=\frac{\delta_S-\delta_L}{s}.$$

For the layers, $d\ln\eta_{1}=\delta_S+ds/(1+s)$ and $d\ln\eta_2=\delta_S-ds/(1-s)$. Insert $ds$:

$$d\ln\eta_1=p\,\delta_S-q\,\delta_L,\qquad d\ln\eta_2=-q\,\delta_S+p\,\delta_L,$$

$$p=\frac{1+s}{2s},\qquad q=\frac{1-s}{2s},\qquad p-q=1 .$$

Here $p=$ 1.11 and $q=$ 0.111. Because $p>q$, a given relative error in the standing run acts more on $\eta_1$, and one in the lying run acts more on $\eta_2$.

Independent noise in the two runs gives

$$u(\ln r)=\frac{\sqrt{u_S^2+u_L^2}}{s}= \text{relative error of } r .$$

Its value is 1.3 %. The lying run supplies 90 % of this variance: both slopes have the same absolute error, but $\eta_L$ is the smaller number.

**Check of linearity.** Raise $\eta_L$ by one noise error and invert afresh. Then $\ln r$ changes by −0.0122. The linear formula gives −0.0122.

## 5. Errors shared by both runs

**Rate scale.** A common factor in $\dot\gamma$ makes $\delta_S=\delta_L$. Then $d\ln r=0$, and since $p-q=1$ both layer viscosities shift by that same relative amount. The scale error enters $\eta_1$ and $\eta_2$ in full and leaves $r$ untouched.

**Composition.** Let $f=1/2+\varphi$ and hold the measured $\eta_S$, $\eta_L$ fixed. Write $x_i=d\ln\eta_i$. To first order in $\varphi$ the two forward formulas require

$$\eta_1x_1+\eta_2x_2=-2(\eta_1-\eta_2)\varphi,\qquad \eta_2x_1+\eta_1x_2=-2(\eta_1-\eta_2)\varphi .$$

Subtraction gives $x_1=x_2$ for $\eta_1\ne\eta_2$. Addition then gives

$$d\ln\eta_1=d\ln\eta_2=-2s\varphi,\qquad d\ln r=0 .$$

The ratio is thus stationary at the symmetric composition. The reason shows in the difference formula divided by $\eta_L$:

$$\frac{\eta_S}{\eta_L}-1=f(1-f)\frac{(r-1)^2}{r},\qquad f(1-f)=\frac14-\varphi^2 .$$

Solving this for $r$ with $|\varphi|=u_f$ raises $r$ by 0.033 %.

## 6. Tilted layers

Take the layer period small against the film thickness, so that end effects at the plates drop out. Let the layer normal make an angle $\theta$ with $y$ in the $yz$ plane.

- Continuity of $u$ keeps the gradient component along the layers equal in all layers.
- Force balance keeps the stress component along the layer normal equal in all layers.
- Each plate moves as a whole, so the mean gradient is $(\dot\gamma,0)$ in the $yz$ plane.

The part of the mean gradient along the layer normal, $\dot\gamma\cos\theta$, meets $\eta_L$. The part along the layers, of size $\dot\gamma\sin\theta$, meets $\eta_S$. Projecting the stress back on $y$,

$$\eta(\theta)=\eta_L\cos^2\theta+\eta_S\sin^2\theta .$$

A tilt $\delta$ from the intended orientation lowers the standing value and raises the lying value, each by $(\eta_S-\eta_L)\sin^2\delta$. In relative terms

$$\delta_S=-s^2\sin^2\delta,\qquad \delta_L=\frac{s^2}{1-s^2}\sin^2\delta .$$

With the rule of section 4, to first order in $\sin^2\delta$,

$$d\ln r=-\,\frac{s(2-s^2)}{1-s^2}\,\sin^2\delta .$$

Tilt has one sign: it makes the inferred ratio too small. If both films are tilted by the stated bound, the shift is −0.83 %. This is smaller in size than the noise error of $r$. It is kept apart as a one-sided bound, since it does not average to zero.

## 7. Result

Noise, rate scale and composition are independent of one another, so their variances add:

$$u^2(\ln\eta_1)=p^2u_S^2+q^2u_L^2+u_k^2+4s^2u_f^2,$$

$$u^2(\ln\eta_2)=q^2u_S^2+p^2u_L^2+u_k^2+4s^2u_f^2 .$$

| Quantity | Value | Standard error |
|---|---|---|
| $\eta_1$ (Pa s) | 2010 | 53 |
| $\eta_2$ (Pa s) | 200.2 | 5.6 |
| $r$ | 10.04 | 0.13 |

The errors of the two layer viscosities are correlated:

$$\mathrm{cov}(\ln\eta_1,\ln\eta_2)=-pq\,(u_S^2+u_L^2)+u_k^2+4s^2u_f^2 ,$$

with correlation coefficient 0.89. The shared terms cancel in $\ln\eta_1-\ln\eta_2$. That is why $r$ has a smaller relative error than either viscosity.

## 8. Follow-up: the smallest contrast that shows

**Question.** Let the relative noise errors $u_S$, $u_L$ be as above, but let the true contrast be unknown and possibly zero. Which inferred ratio stands three standard errors clear of equal viscosities?

**Answer.** The rule $d\ln r\propto 1/s$ diverges at $s=0$, so work with $s^2=1-\eta_L/\eta_S$. At equal viscosities its standard error is, to first order,

$$w=\sqrt{u_S^2+u_L^2}.$$

The demand $s^2=3w$ gives

$$r=\frac{1+\sqrt{3w}}{1-\sqrt{3w}} .$$

With $w=$ 0.011 the threshold is $r=$ 1.43. The square root is the cause of this coarse limit: near equal viscosities the two runs differ in second order in the contrast. The ratio inferred in section 3 lies above the threshold.